# How nanotube diameter sets thermionic current through midgap contacts: a numerical check

```python
"""Thermionic current ratio of two midgap-aligned semiconducting nanotubes.

Result under test:
    R = I(wide)/I(narrow) = exp[(a*g/kT) * (1/d_narrow - 1/d_wide)]
a: carbon bond length (nm), g: nearest-neighbour hopping (eV), d: diameter
(nm), kT: thermal energy (eV). The barrier is half the gap, a*g/d.
Energies are in eV, lengths in nm, fields in V/nm unless a label says
otherwise. The source Fermi level is the zero of energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import expit

BOND, HOP = 0.142, 2.8
D_WIDE, D_NARROW = 1.5, 1.0
TEMP, BIAS, LENGTH = 300.0, 0.1, 100.0
KB = const.k / const.e
KT = KB * TEMP
QUANTUM = const.e**2 / const.h       # ampere per eV of energy window
HBAR_V = 1.5 * BOND * HOP            # eV nm


def half_gap(diameter):
    return BOND * HOP / diameter


def ratio_law(coefficient=2 * BOND * HOP, narrow=D_NARROW, temp=TEMP):
    """Ratio for a gap equal to coefficient/diameter."""
    return np.exp(coefficient * (1 / narrow - 1 / D_WIDE)
                  / (2 * KB * temp))


def injected_law(barrier):
    """Electron current injected by one contact, in ampere."""
    return 4 * QUANTUM * KT * np.exp(-barrier / KT)


# ---- atomistic tight-binding model of an (n,0) tube, no curvature ----
def tube_diameter(n):
    return np.sqrt(3) * BOND * n / np.pi


def tube_hamiltonian(n, k):
    """Bloch Hamiltonian and its k derivative from atomic positions."""
    width = np.sqrt(3) * BOND
    cell = [(0, 0), (0, BOND), (width / 2, 1.5 * BOND),
            (width / 2, 2.5 * BOND)]
    atoms = np.array([(x + j * width, y) for j in range(n)
                      for x, y in cell])
    around = atoms[None, :, 0] - atoms[:, None, 0]
    around -= n * width * np.round(around / (n * width))
    ham = np.zeros((4 * n, 4 * n), complex)
    slope = np.zeros_like(ham)
    for shift in (-1, 0, 1):
        along = (atoms[None, :, 1] - atoms[:, None, 1]
                 + 3 * BOND * shift)
        bonded = np.abs(np.hypot(around, along) - BOND) < 1e-6
        term = np.where(bonded, -HOP * np.exp(1j * k * along), 0)
        ham += term
        slope += 1j * along * term
    return ham, slope


def tube_edges(n):
    """Positive band energies at the zone centre, in rising order."""
    levels = np.linalg.eigvalsh(tube_hamiltonian(n, 0.0)[0])
    return levels[levels > 0]


def tube_injection(n, k_max=1.5, points=40):
    """Injected electron current from velocities summed over k > 0."""
    nodes, weights = np.polynomial.legendre.leggauss(points)
    total = 0.0
    for node, weight in zip(nodes, weights):
        ham, slope = tube_hamiltonian(n, k_max * (node + 1) / 2)
        energy, states = np.linalg.eigh(ham)
        speed = np.sum(states.conj() * (slope @ states), axis=0).real
        up = energy > 0
        total += weight * np.sum(speed[up] * expit(-energy[up] / KT))
    return 2 * QUANTUM * total * k_max / 2   # leading 2 is spin


edges = {n: tube_edges(n) for n in (13, 14, 19, 20)}
product = {n: 2 * edges[n][0] * tube_diameter(n) for n in edges}
coefficient = 2 * BOND * HOP
for pair in ((13, 14), (19, 20)):
    mean_product = np.mean([product[n] for n in pair])
    assert abs(mean_product / coefficient - 1) < 0.01
assert (abs(product[19] - coefficient) < abs(product[13] - coefficient)
        < 0.04 * coefficient)
tube_current = {}
for n in (13, 19):
    # two valleys, then a well separated second subband
    assert abs(edges[n][1] - edges[n][0]) < 1e-9
    assert edges[n][2] > 1.8 * edges[n][0]
    tube_current[n] = tube_injection(n)
    assert abs(tube_current[n] / injected_law(edges[n][0]) - 1) < 1e-3
tube_ratio = tube_current[19] / tube_current[13]


# ---- two contacts, electrons and holes, finite bias ----
def two_contact_current(barrier, offset=0.0):
    """Quadrature over the energies open at both contacts."""
    def window(energy):
        return expit(-energy / KT) - expit(-(energy + BIAS) / KT)
    low = barrier - offset
    high = -BIAS - barrier - offset
    opts = dict(epsabs=0, epsrel=1e-7, limit=200)
    electrons = quad(window, low, low + 25 * KT, **opts)[0]
    holes = quad(window, high - 25 * KT, high, **opts)[0]
    return 4 * QUANTUM * (electrons + holes)


wide, narrow = half_gap(D_WIDE), half_gap(D_NARROW)
bias_factor = 1 - np.exp(-BIAS / KT)
current = {}
for barrier in (wide, narrow):
    current[barrier] = two_contact_current(barrier)
    law = 2 * injected_law(barrier) * bias_factor
    assert abs(current[barrier] / law - 1) < 1e-3
ratio = current[wide] / current[narrow]
assert abs(ratio / ratio_law() - 1) < 1e-3
OFFSET = 0.1
shifted = [two_contact_current(b, OFFSET) for b in (wide, narrow)]
# remaining difference: Fermi instead of Boltzmann statistics
assert abs(shifted[0] / shifted[1] / ratio - 1) < 3e-3
assert shifted[0] > 10 * current[wide]


# ---- two-component wave equation between gapless leads ----
def wave_transmission(local_energy, step, barrier):
    """Transmission by matching; local_energy is E minus local midgap."""
    local_energy = np.atleast_1d(local_energy)
    transfer = np.eye(2, dtype=complex)
    for energy in local_energy:
        generator = 1j / HBAR_V * np.array(
            [[0, energy + barrier], [energy - barrier, 0]])
        transfer = expm(step * generator) @ transfer
    incoming = transfer @ np.array([1, 1])
    reflected = transfer @ np.array([1, -1])
    matrix = np.column_stack([np.array([1, 1]), -reflected])
    return abs(np.linalg.solve(matrix, incoming)[0])**2


def gap_transmission(energy, barrier, length):
    root = np.sqrt(barrier**2 - energy**2)
    return 1 / (1 + (barrier * np.sinh(root * length / HBAR_V)
                     / root)**2)


for energy in (0.0, 0.1, 0.2):
    direct = wave_transmission(energy, 10.0, wide)
    assert abs(direct / gap_transmission(energy, wide, 10.0) - 1) < 1e-6
for energy in (wide + KT, wide + 3 * KT):
    period = np.pi * HBAR_V / np.sqrt(energy**2 - wide**2)
    samples = [wave_transmission(energy, 20 + period * j / 64, wide)
               for j in range(64)]
    assert abs(np.mean(samples)
               / np.sqrt(1 - (wide / energy)**2) - 1) < 1e-4


def abrupt_factor(barrier):
    """Thermal mean of the phase-averaged two-contact transmission."""
    return quad(lambda x: np.exp(-x) * np.sqrt(
        1 - (barrier / (barrier + x * KT))**2), 0, 40)[0]


def tunnel_share(barrier, length):
    """Direct tunnelling over thermionic conductance, small bias.

    Full transmission is assumed above the barrier.
    """
    def integrand(angle):
        energy = barrier * np.sin(angle)
        thermal = expit(energy / KT) * expit(-energy / KT) / KT
        return (gap_transmission(energy, barrier, length) * thermal
                * barrier * np.cos(angle))
    tunnel = 2 * quad(integrand, 0, np.pi / 2, epsabs=0,
                      epsrel=1e-7, limit=300)[0]
    return tunnel / (2 * expit(-barrier / KT))


assert max(tunnel_share(b, LENGTH) for b in (wide, narrow)) < 0.01


# ---- barrier thinned by a field at the contact ----
def field_exponent(depth, barrier, field):
    """Tunnelling exponent at an energy 'depth' below the barrier top."""
    start = barrier - depth
    area = 0.5 * (barrier**2 * np.arccos(start / barrier)
                  - start * np.sqrt(max(barrier**2 - start**2, 0)))
    return 2 * area / (HBAR_V * field)


def ramp_log_transmission(depth, barrier, field, step=0.1):
    stop = 10 * barrier
    count = int((stop - barrier + depth) / (field * step))
    middle = (np.arange(count) + 0.5) * step
    profile = barrier - depth + field * middle
    return np.log(wave_transmission(profile, step, barrier))


# halving the field doubles the exponent and leaves the prefactor
wave_exponent = (ramp_log_transmission(0.15, wide, 0.01)
                 - ramp_log_transmission(0.15, wide, 0.005))
assert abs(wave_exponent / field_exponent(0.15, wide, 0.01) - 1) < 0.05


def field_factor(barrier, field):
    """Injected current with tunnelling over current without it.

    Semiclassical estimate that omits reflection. The wide-to-narrow
    current ratio peaks and then falls at stronger fields.
    """
    extra = quad(lambda depth: np.exp(-field_exponent(
        depth, barrier, field)) * expit((depth - barrier) / KT),
        0, 2 * barrier, epsabs=0, epsrel=1e-7, limit=300)[0]
    return 1 + extra / (KT * np.exp(-barrier / KT))


# ---- image lowering at a planar metal, same for both tubes ----
PERMITTIVITY, IMAGE_FIELD = 3.9, 0.01
coulomb = const.e / (4 * np.pi * const.epsilon_0 * PERMITTIVITY) * 1e9
lowering = np.sqrt(coulomb * IMAGE_FIELD)
top = minimize_scalar(lambda x: IMAGE_FIELD * x + coulomb / (4 * x),
                      bounds=(0.1, 50), method="bounded")
assert abs(top.fun / lowering - 1) < 1e-6

print(f"bond length {BOND} nm, hopping {HOP} eV")
print(f"temperature {TEMP:.0f} K, kT = {KT:.5f} eV")
print(f"bias {BIAS} V, channel {LENGTH:.0f} nm")
print(f"gap coefficient 2*a*g = {coefficient:.4f} eV nm")
print(f"hbar*v = {HBAR_V:.4f} eV nm")
print(f"prefactor 4e*kT/h = {4*QUANTUM*KT*1e6:.3f} uA")
print(f"bias factor 1-exp(-eV/kT) = {bias_factor:.4f}")
for d, b in ((D_WIDE, wide), (D_NARROW, narrow)):
    print(f"d={d} nm: gap {2*b:.4f} eV, barrier {b:.4f} eV")
    print(f"  barrier/kT {b/KT:.3f}, exp(-barrier/kT) "
          f"{np.exp(-b/KT):.3e}")
    print(f"  one-contact electron current {injected_law(b)*1e12:.4g} pA")
    print(f"  total current at bias {current[b]*1e12:.4g} pA")
print(f"barrier difference {narrow-wide:.4f} eV = "
      f"{(narrow-wide)/KT:.3f} kT")
print(f"RATIO from formula {ratio_law():.1f}")
print(f"RATIO from two-contact quadrature {ratio:.1f}")
print(f"wrong ratio with full gap as barrier {ratio_law()**2:.3g}")
print(f"ratio with {OFFSET} eV common offset {shifted[0]/shifted[1]:.1f}")
print(f"  offset raises wide-tube current x{shifted[0]/current[wide]:.1f}")
for n in edges:
    print(f"({n},0): d {tube_diameter(n):.4f} nm, gap "
          f"{2*edges[n][0]:.4f} eV, gap*d {product[n]:.4f} eV nm")
pair_law = np.exp(coefficient / (2 * KT) * (
    1 / tube_diameter(13) - 1 / tube_diameter(19)))
print(f"(19,0)/(13,0) ratio: atomistic {tube_ratio:.1f}, "
      f"gap law {pair_law:.1f}")
family = [np.exp((product[p] / D_NARROW - product[q] / D_WIDE)
                 / (2 * KT)) for p, q in ((13, 20), (14, 19))]
print(f"lattice spread of ratio at 1.0, 1.5 nm, no curvature: "
      f"{family[0]:.0f} to {family[1]:.0f}")
print(f"second/first subband edge (19,0): {edges[19][2]/edges[19][0]:.3f}")
print(f"second subband share (19,0): "
      f"{np.exp((edges[19][0]-edges[19][2])/KT):.1e}")
for c in (0.7, 0.9, 1.1):
    print(f"ratio for gap coefficient {c} eV nm: {ratio_law(c):.0f}")
print(f"ratio if narrow tube is 1.05 nm: {ratio_law(narrow=1.05):.1f}")
for t in (250, 350, 400):
    print(f"ratio at {t} K: {ratio_law(temp=t):.1f}")
cut = abrupt_factor(wide), abrupt_factor(narrow)
print(f"abrupt contacts: current x{cut[0]:.3f} (1.5 nm), "
      f"x{cut[1]:.3f} (1.0 nm)")
print(f"  ratio becomes {ratio*cut[0]/cut[1]:.0f}")
print(f"tunnelling crossover from exponents alone, hbar*v/(2kT) = "
      f"{HBAR_V/(2*KT):.1f} nm")
for size in (LENGTH, 20.0, 10.0):
    print(f"tunnel/thermionic at {size:.0f} nm: "
          f"{tunnel_share(wide, size):.2e} (1.5 nm), "
          f"{tunnel_share(narrow, size):.2e} (1.0 nm)")
for f in (0.01, 0.1, 0.3):
    gain = field_factor(wide, 0.1 * f), field_factor(narrow, 0.1 * f)
    print(f"field {f} MV/cm: x{gain[0]:.3f} (1.5 nm), x{gain[1]:.3f} "
          f"(1.0 nm), ratio {ratio*gain[0]/gain[1]:.0f}")
print(f"image lowering, 0.1 MV/cm, permittivity {PERMITTIVITY}: "
      f"{lowering:.4f} eV")
print(f"  raises both over-barrier currents x{np.exp(lowering/KT):.1f}")
print(f"diffusive limit, energy-independent free path ~ d: ratio "
      f"{ratio*D_WIDE/D_NARROW:.0f}")
print("all assertions hold")
```

Output:

```
bond length 0.142 nm, hopping 2.8 eV
temperature 300 K, kT = 0.02585 eV
bias 0.1 V, channel 100 nm
gap coefficient 2*a*g = 0.7952 eV nm
hbar*v = 0.5964 eV nm
prefactor 4e*kT/h = 4.006 uA
bias factor 1-exp(-eV/kT) = 0.9791
d=1.5 nm: gap 0.5301 eV, barrier 0.2651 eV
  barrier/kT 10.253, exp(-barrier/kT) 3.524e-05
  one-contact electron current 141.2 pA
  total current at bias 276.5 pA
d=1.0 nm: gap 0.7952 eV, barrier 0.3976 eV
  barrier/kT 15.380, exp(-barrier/kT) 2.092e-07
  one-contact electron current 0.8382 pA
  total current at bias 1.641 pA
barrier difference 0.1325 eV = 5.127 kT
RATIO from formula 168.4
RATIO from two-contact quadrature 168.4
wrong ratio with full gap as barrier 2.84e+04
ratio with 0.1 eV common offset 168.3
  offset raises wide-tube current x23.9
(13,0): d 1.0178 nm, gap 0.7623 eV, gap*d 0.7759 eV nm
(14,0): d 1.0960 nm, gap 0.7405 eV, gap*d 0.8116 eV nm
(19,0): d 1.4875 nm, gap 0.5258 eV, gap*d 0.7821 eV nm
(20,0): d 1.5658 nm, gap 0.5153 eV, gap*d 0.8069 eV nm
(19,0)/(13,0) ratio: atomistic 97.0, gap law 118.2
lattice spread of ratio at 1.0, 1.5 nm, no curvature: 100 to 274
second/first subband edge (19,0): 2.094
second subband share (19,0): 1.5e-05
ratio for gap coefficient 0.7 eV nm: 91
ratio for gap coefficient 0.9 eV nm: 331
ratio for gap coefficient 1.1 eV nm: 1202
ratio if narrow tube is 1.05 nm: 81.0
ratio at 250 K: 469.6
ratio at 350 K: 81.0
ratio at 400 K: 46.8
abrupt contacts: current x0.356 (1.5 nm), x0.299 (1.0 nm)
  ratio becomes 200
tunnelling crossover from exponents alone, hbar*v/(2kT) = 11.5 nm
tunnel/thermionic at 100 nm: 4.80e-06 (1.5 nm), 1.42e-06 (1.0 nm)
tunnel/thermionic at 20 nm: 6.12e-03 (1.5 nm), 1.15e-03 (1.0 nm)
tunnel/thermionic at 10 nm: 9.04e+00 (1.5 nm), 1.71e+01 (1.0 nm)
field 0.01 MV/cm: x1.309 (1.5 nm), x1.262 (1.0 nm), ratio 175
field 0.1 MV/cm: x5.361 (1.5 nm), x3.935 (1.0 nm), ratio 229
field 0.3 MV/cm: x231.671 (1.5 nm), x102.822 (1.0 nm), ratio 380
image lowering, 0.1 MV/cm, permittivity 3.9: 0.0608 eV
  raises both over-barrier currents x10.5
diffusive limit, energy-independent free path ~ d: ratio 253
all assertions hold
```
